# Bias for Direct Electron Entry into Hafnia's Conduction Band: a program that tests the result

```python
# Result under test: electrons that tunnel through silica (t1, k1) meet the
# conduction band of hafnia (t2, k2) at the interface when the stack bias is
#   V* = phi2 * (1 + k1*t2/(k2*t1)),
# phi2 = hafnia barrier above the electron energy at zero bias.
# Symbols: t thickness (nm), k relative permittivity, F field (V/nm),
# phi barrier (eV), m tunnelling mass (free electron masses), V bias (V).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

t1, k1, t2, k2, phi2 = 1.0, 3.9, 3.0, 20.0, 1.5
phi1, m1, m2 = 3.1, 0.5, 0.15            # rough typical values
k_si, mz_si, mt_si = 11.7, 0.916, 0.19   # (100) silicon, rough typical values
trap_density = 0.1                       # nm^-2, i.e. 1e13 cm^-2, rough
k_optical = 4.0                          # rough, for the image potential
breakdown = 10.0                         # MV/cm, thick silica, rough
temperature = 358.0                      # K, a hot chip
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9  # V nm
hb2_2m = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # eV nm^2


def threshold(silica=t1):
    return phi2 * (1 + k1 * t2 / (k2 * silica))


def fields(bias):
    f1 = bias / (t1 + k1 * t2 / k2)
    return f1, k1 * f1 / k2


def poisson(bias, silica=t1, sheet=0.0, n1=100, n2=300):
    """Potential on a grid; sheet = electrons per nm^2 at the interface."""
    x = np.r_[np.linspace(0, silica, n1 + 1),
              silica + np.linspace(0, t2, n2 + 1)[1:]]
    g = np.r_[np.full(n1, k1), np.full(n2, k2)] / np.diff(x)
    n = n1 + n2 - 1
    band = np.zeros((3, n))
    band[1] = -(g[:-1] + g[1:])
    band[0, 1:] = g[1:-1]
    band[2, :-1] = g[1:-1]
    rhs = np.zeros(n)
    rhs[n1 - 1] = e_over_eps0 * sheet
    rhs[-1] -= g[-1] * bias
    return x, np.r_[0, solve_banded((1, 1), band, rhs), bias], n1


def numerical_threshold(silica=t1, sheet=0.0):
    def highest_edge(bias):
        x, pot, i = poisson(bias, silica, sheet)
        return np.max(phi2 - pot[i:])
    return brentq(highest_edge, 0.5, 5.0)


v_star = threshold()
assert abs(numerical_threshold() - v_star) < 1e-8
v_thin, v_thick = threshold(0.9), threshold(1.1)
assert abs(numerical_threshold(0.9) - v_thin) < 1e-8
assert abs(numerical_threshold(1.1) - v_thick) < 1e-8
trap_shift = e_over_eps0 * trap_density * t2 / k2
assert abs(numerical_threshold(sheet=trap_density) - v_star - trap_shift) < 1e-8


# WKB: closed forms against integrals over the numerical band profile
def triangle_exponent(height, field, mass):
    return 4 / 3 * height**1.5 / (np.sqrt(hb2_2m / mass) * field)


def hafnia_exponent(bias):
    f1, f2 = fields(bias)
    return triangle_exponent(max(phi2 - f1 * t1, 0.0), f2, m2)


v_mid = 2.0
f1_mid, f2_mid = fields(v_mid)
delta_mid = phi2 - f1_mid * t1
length_mid = delta_mid / f2_mid
x, pot, _ = poisson(v_mid)
turn = brentq(lambda s: phi2 - np.interp(s, x, pot), t1, t1 + t2)
assert abs(turn - t1 - length_mid) < 1e-8
numeric = 2 * quad(lambda s: np.sqrt(max(phi2 - np.interp(s, x, pot), 0)
                                     * m2 / hb2_2m), t1, turn)[0]
assert abs(numeric / hafnia_exponent(v_mid) - 1) < 1e-4

f1, f2 = fields(v_star)
exit_height = phi1 - f1 * t1
silica_exponent = (triangle_exponent(phi1, f1, m1)
                   - triangle_exponent(exit_height, f1, m1))
x, pot, _ = poisson(v_star)
numeric = 2 * quad(lambda s: np.sqrt((phi1 - np.interp(s, x, pot))
                                     * m1 / hb2_2m), 0, t1)[0]
assert abs(numeric / silica_exponent - 1) < 1e-4
v_tenth = brentq(lambda v: hafnia_exponent(v) - np.log(10), phi2, v_star)

# Image potential at the interface, metal cathode, one optical permittivity
image = e_over_eps0 / (16 * np.pi * k_optical * t1)
work = quad(lambda s: e_over_eps0 / (4 * np.pi * k_optical * (2 * s)**2),
            t1, np.inf)[0]
assert abs(work / image - 1) < 1e-7
ratio = v_star / phi2
thermal = sc.k * temperature / sc.e

# Silicon cathode: lowest subband energy above the surface band edge
h = 0.02
z = h * np.arange(1, 501)
kin = hb2_2m / mz_si


def lowest_state(potential):
    e, u = eigh_tridiagonal(2 * kin / h**2 + potential,
                            np.full(len(z) - 1, -kin / h**2),
                            select='i', select_range=(0, 0))
    return e[0], u[:, 0] / np.sqrt(h)


def airy_level(field):
    return -ai_zeros(1)[0][0] * (kin * field**2)**(1 / 3)


def hartree(field):
    """All electrons in one subband; they screen the whole surface field."""
    potential = field * z / (1 + z)
    for _ in range(500):
        energy, u = lowest_state(potential)
        p = u**2 * h
        inner = field * (1 - np.cumsum(p) + p / 2)
        left = np.r_[field, inner[:-1]]
        new = np.cumsum((left + inner) * h / 2)
        change = np.max(np.abs(new - potential))
        potential = potential + 0.3 * (new - potential)
        if change < 1e-8:
            break
    assert change < 1e-8
    return energy, u, potential


def silicon_field(v1):
    return k1 * v1 / (t1 * k_si)


assert abs(lowest_state(0.4 * z)[0] / airy_level(0.4) - 1) < 2e-3
v1_airy = brentq(lambda v: v + airy_level(silicon_field(v)) - phi2, 0.3, 1.5)
v1_hart = brentq(lambda v: v + hartree(silicon_field(v))[0] - phi2,
                 0.5, 1.5, xtol=1e-6)
fs = silicon_field(v1_hart)
e0, u0, well = hartree(fs)
# Force balance: wall pressure equals the mean force, half the surface field
assert abs(kin * (u0[0] / h)**2 / (fs / 2) - 1) < 0.01
assert e0 < airy_level(fs)
n_si = k_si * fs / e_over_eps0
filling = n_si * np.pi * 2 * hb2_2m / (2 * mt_si)

displacement = k1 * sc.epsilon_0 * f1 * 1e9 * 100   # uC/cm2
print(f"silica: thickness {t1:.1f} nm, permittivity {k1:.1f}")
print(f"hafnia: thickness {t2:.1f} nm, permittivity {k2:.1f}")
print(f"hafnia barrier {phi2:.2f} eV; silica barrier {phi1:.2f} eV (rough)")
print(f"tunnel masses: silica {m1:.2f}, hafnia {m2:.2f} m0 (rough)")
print(f"ratio stack bias / silica drop = {ratio:.4f}")
print(f"threshold stack bias V* = {v_star:.4f} V")
print(f"V* from numerical Poisson = {numerical_threshold():.4f} V")
print(f"at V*: silica drop {f1*t1:.4f} V, hafnia drop {f2*t2:.4f} V")
print(f"at V*: silica field {10*f1:.2f} MV/cm")
print(f"at V*: hafnia field {10*f2:.3f} MV/cm")
print(f"at V*: displacement {displacement:.2f} uC/cm2")
print(f"at V*: silica barrier at exit {exit_height:.2f} eV")
print(f"at V*: silica WKB exponent {silica_exponent:.2f}")
print(f"at V*: silica WKB factor {np.exp(-silica_exponent):.2e}")
print(f"comparison bias {v_mid:.2f} V: silica drop {f1_mid*t1:.4f} V")
print(f"  hafnia field {10*f2_mid:.3f} MV/cm")
print(f"  remaining hafnia barrier {delta_mid:.4f} eV")
print(f"  forbidden hafnia length {length_mid:.3f} nm")
print(f"  hafnia WKB exponent {hafnia_exponent(v_mid):.3f}")
print(f"  hafnia WKB factor {np.exp(-hafnia_exponent(v_mid)):.3f}")
print(f"bias where hafnia WKB factor is 0.1: {v_tenth:.3f} V")
print(f"V* for silica 0.9 nm: {v_thin:.3f} V; 1.1 nm: {v_thick:.3f} V")
print(f"interface electrons {trap_density*1e14:.1e} cm^-2 (rough)")
print(f"  threshold shift +{trap_shift:.3f} V")
print(f"optical permittivity {k_optical:.1f} (rough)")
print(f"  image potential at interface {image:.3f} eV")
print(f"  threshold shift {-image*ratio:.3f} V")
print(f"thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"  equivalent stack bias {thermal*ratio:.3f} V")
print(f"thick-silica breakdown field {breakdown:.0f} MV/cm (rough)")
print(f"  silica field / breakdown field = {10*f1/breakdown:.2f}")
print(f"silicon: permittivity {k_si:.1f}, masses {mz_si:.3f}, {mt_si:.2f} m0")
print("silicon cathode, barrier from surface band edge:")
print(f"  uniform field: E0 = {phi2-v1_airy:.3f} eV")
print(f"  uniform field: threshold {v1_airy*ratio:.3f} V")
print(f"  Hartree: E0 = {e0:.3f} eV")
print(f"  Hartree: threshold {v1_hart*ratio:.3f} V")
print(f"  Hartree: surface field {10*fs:.2f} MV/cm")
print(f"  Hartree: electron density {n_si*1e14:.2e} cm^-2")
print(f"  Hartree: one-subband filling energy {filling:.3f} eV")
print(f"  Hartree: well rim above E0 {well[-1]-e0:.3f} eV")
print("all good")
```

Running it gives:

```
silica: thickness 1.0 nm, permittivity 3.9
hafnia: thickness 3.0 nm, permittivity 20.0
hafnia barrier 1.50 eV; silica barrier 3.10 eV (rough)
tunnel masses: silica 0.50, hafnia 0.15 m0 (rough)
ratio stack bias / silica drop = 1.5850
threshold stack bias V* = 2.3775 V
V* from numerical Poisson = 2.3775 V
at V*: silica drop 1.5000 V, hafnia drop 0.8775 V
at V*: silica field 15.00 MV/cm
at V*: hafnia field 2.925 MV/cm
at V*: displacement 5.18 uC/cm2
at V*: silica barrier at exit 1.60 eV
at V*: silica WKB exponent 11.06
at V*: silica WKB factor 1.57e-05
comparison bias 2.00 V: silica drop 1.2618 V
  hafnia field 2.461 MV/cm
  remaining hafnia barrier 0.2382 eV
  forbidden hafnia length 0.968 nm
  hafnia WKB exponent 1.250
  hafnia WKB factor 0.287
bias where hafnia WKB factor is 0.1: 1.841 V
V* for silica 0.9 nm: 2.475 V; 1.1 nm: 2.298 V
interface electrons 1.0e+13 cm^-2 (rough)
  threshold shift +0.271 V
optical permittivity 4.0 (rough)
  image potential at interface 0.090 eV
  threshold shift -0.143 V
thermal energy at 358 K: 0.0309 eV
  equivalent stack bias 0.049 V
thick-silica breakdown field 10 MV/cm (rough)
  silica field / breakdown field = 1.50
silicon: permittivity 11.7, masses 0.916, 0.19 m0
silicon cathode, barrier from surface band edge:
  uniform field: E0 = 0.412 eV
  uniform field: threshold 1.725 V
  Hartree: E0 = 0.362 eV
  Hartree: threshold 1.803 V
  Hartree: surface field 3.79 MV/cm
  Hartree: electron density 2.45e+13 cm^-2
  Hartree: one-subband filling energy 0.154 eV
  Hartree: well rim above E0 0.047 eV
all good
```
